# Why odd-period polarization waves lock at twice the even-period power: a program that tests the result

```python
# RESULT UNDER TEST
# A layer polarization wave p_j = A cos(q j + phi), q = 2 pi m/n (m, n coprime,
# n >= 3), in an energy even in p and invariant under a one-layer shift, has
# its lowest phase-dependent energy at power N of A: N = n (even n), 2n (odd n).
# Model energy of a ring of n layers, in eV per cell, p in units of P_REF:
#   sum_j [ a p_j^2/2 + J1 p_j p_(j+1) + J2 p_j p_(j+2)
#           + b p_j^4/4 + c p_j^6/6 - field p_j ]
# a, J1, J2 are set so that the stiffness of a wave k is
#   K(k) = k_min + g (cos k - cos q)^2, softest at the wave studied.
# All waves other than the one with fixed A and phi are relaxed.
from math import gcd, comb
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 60
b, c, g = mp.mpf('0.06'), mp.mpf('0.04'), mp.mpf('0.03')


def lock_power(n):
    return n if n % 2 == 0 else 2 * n


def coupling_matrix(n, m, k_min):
    cq = mp.cos(2 * mp.pi * m / n)
    H = mp.zeros(n, n)
    for j in range(n):
        H[j, j] += k_min + g * (mp.mpf(1) / 2 + cq**2)
        for s in (1, -1):
            H[j, (j + s) % n] += -g * cq
            H[j, (j + 2 * s) % n] += g / 4
    return H


def energy_per_layer(p, H, b4, c6, field=0):
    n = len(p)
    quadratic = (p.T * H * p)[0] / 2
    local = mp.fsum(b4 * x**4 / 4 + c6 * x**6 / 6 - field * x for x in p)
    return (quadratic + local) / n


def other_waves(n, m):
    columns = []
    for k in range(n // 2 + 1):
        if k in (m % n, (-m) % n):
            continue
        single = (2 * k) % n == 0
        norm = mp.sqrt(mp.mpf(1 if single else 2) / n)
        angles = [2 * mp.pi * k * j / n for j in range(n)]
        columns.append([norm * mp.cos(t) for t in angles])
        if not single:
            columns.append([norm * mp.sin(t) for t in angles])
    return mp.matrix(columns).T


def relax(n, m, A, phi, b4=b, c6=c, k_min=0, field=0):
    """Minimum energy per layer and pattern at fixed A and phi."""
    H, B = coupling_matrix(n, m, k_min), other_waves(n, m)
    wave = mp.matrix([A * mp.cos(2 * mp.pi * m * j / n + phi)
                      for j in range(n)])
    u = mp.zeros(B.cols, 1)
    for _ in range(60):
        p = wave + B * u
        force = H * p + mp.matrix([b4 * x**3 + c6 * x**5 - field for x in p])
        grad = B.T * force
        curve = mp.diag([3 * b4 * x**2 + 5 * c6 * x**4 for x in p])
        hess = B.T * (H + curve) * B
        if mp.norm(grad) < mp.mpf(10)**(-45):
            break
        u = u - mp.lu_solve(hess, grad)
    else:
        raise RuntimeError("relaxation did not converge")
    hess_float = np.array([[float(hess[i, j]) for j in range(hess.cols)]
                           for i in range(hess.rows)])
    assert np.linalg.eigvalsh(hess_float).min() > 0   # a true minimum
    return energy_per_layer(p, H, b4, c6, field), p


# --- explicit layer sums of powers of the wave, and equivalent patterns
for n in range(3, 13):
    for m in range(1, n):
        if gcd(m, n) != 1:
            continue
        N, layers = lock_power(n), np.arange(n)
        for phi in (0.0, 0.123, 0.4):
            wave = np.cos(2 * np.pi * m * layers / n + phi)
            for p in range(2, N + 1, 2):
                expected = comb(p, p // 2) / 2**p
                if p == N:
                    expected += 2.0**(1 - N) * np.cos(N * phi)
                assert abs(np.mean(wave**p) - expected) < 1e-13
        wave = np.cos(2 * np.pi * m * layers / n + 0.123)
        shifted = {tuple(np.round(np.roll(wave, s), 8) + 0.0)
                   for s in range(n)}
        reversed_ = {tuple(np.round(-np.roll(wave, s), 8) + 0.0)
                     for s in range(n)}
        assert len(shifted) == n
        assert len(shifted | reversed_) == N
        assert (shifted == reversed_) == (n % 2 == 0)

# --- power measured from relaxed lattice energies, quartic local term only
small = mp.mpf('0.001')


def measured_power(n, m, field=0):
    gaps = []
    for A in (small, 2 * small):
        gaps.append(relax(n, m, A, 0, c6=0, field=field)[0]
                    - relax(n, m, A, mp.mpf('0.2'), c6=0, field=field)[0])
    return float(mp.log(abs(gaps[1] / gaps[0]), 2)), int(mp.sign(gaps[0]))


print("Power of A in the phase energy, relaxed lattice, small A")
for n, m in ((3, 1), (4, 1), (5, 1), (5, 2), (6, 1), (7, 1), (7, 2),
             (8, 1), (8, 3)):
    power, sign = measured_power(n, m)
    assert abs(power - lock_power(n)) < 0.01
    assert sign == (-1)**(lock_power(n) // 2)
    print(f" m/n = {m}/{n}: power {power:.4f}, sign of V_N {sign:+d}")
print("Same with a uniform field (sign symmetry broken)")
for n in (3, 4, 5, 6):
    power, _ = measured_power(n, 1, field=mp.mpf('0.001'))
    assert abs(power - n) < 0.01
    print(f" m/n = 1/{n}: power {power:.4f}")

# --- three-layer wave: coefficient, induced moment, weak-field term
K0 = g * (1 - mp.cos(2 * mp.pi / 3))**2
E_0, pattern = relax(3, 1, small, 0)
E_30, _ = relax(3, 1, small, mp.pi / 6)
V6_lattice = (E_0 - E_30) / (2 * small**6)
V6_formula = c / 192 - b**2 / (64 * K0)
assert abs(V6_lattice / V6_formula - 1) < 1e-4
moment = mp.fsum(pattern) / 3
assert abs(moment / (-b * small**3 / (4 * K0)) - 1) < 1e-4
weak = mp.mpf('1e-6')
split = (relax(3, 1, small, 0, field=weak)[0]
         - relax(3, 1, small, mp.pi / 3, field=weak)[0])
assert abs(split / (b * weak * small**3 / (2 * K0)) - 1) < 1e-3
print(f"n=3: K0 = {float(K0):.4f} eV, direct part c/192 = "
      f"{float(c/192):.3e} eV")
print(f"n=3: V6 lattice {float(V6_lattice):.4e}, formula "
      f"{float(V6_formula):.4e} eV")

# --- four-layer wave: quartic coefficient b/32
V4_lattice = (relax(4, 1, small, 0)[0]
              - relax(4, 1, small, mp.pi / 4)[0]) / (2 * small**4)
assert abs(V4_lattice / (b / 32) - 1) < 1e-4
print(f"n=4: V4 lattice {float(V4_lattice):.4e}, b/32 = "
      f"{float(b/32):.4e} eV")

# --- worked example: cell edge and polarization roughly as in lead zirconate;
# b, c, g and k_min are assumed, not fitted, so the energies and fields are
# model values only
P_REF = 40.0          # uC/cm2
edge = 0.41           # nm, cell edge
temperature = 500.0   # K
kT = const.k * temperature / const.e
# energy P_REF * volume * field, in eV, for a field of 1 MV/cm
eV_per_MVcm = (P_REF * 1e-2) * (edge * 1e-9)**3 * 1e8 / const.e
print(f"Inputs: P_REF {P_REF:.0f} uC/cm2, cell edge {edge} nm, "
      f"T {temperature:.0f} K")
print(f"Inputs: b {float(b)} eV, c {float(c)} eV, g {float(g)} eV")
print(f"Layer spacing {edge/np.sqrt(2):.3f} nm, four layers "
      f"{4*edge/np.sqrt(2):.3f} nm")
H_full = coupling_matrix(4, 1, -(b + c))
E_anti = energy_per_layer(mp.matrix([1, 1, -1, -1]), H_full, b, c)
E_ferro = energy_per_layer(mp.matrix([1, 1, 1, 1]), H_full, b, c)
print(f"Full up-up-down-down well: {float(E_anti)*1e3:.2f} meV per cell")
print(f"Field at which uniform order wins: "
      f"{float(E_ferro-E_anti)/eV_per_MVcm:.2f} MV/cm")


def soft_stiffness(A):
    """k_min making a rigid wave's phase-averaged energy stationary at A."""
    return -(3 * b * A**2 / 4 + 5 * c * A**4 / 8)


# the rigid phase-averaged energy must be stationary at A
A_try = 0.5
theta = 2 * np.pi * np.arange(64) / 64


def rigid_energy(A):
    p = A * np.cos(theta)
    return np.mean(float(soft_stiffness(A_try)) * p**2 / 2
                   + float(b) * p**4 / 4 + float(c) * p**6 / 6)


slope = (rigid_energy(A_try + 1e-4) - rigid_energy(A_try - 1e-4)) / 2e-4
assert abs(slope) < 1e-8

amplitudes = (5.0, 10.0, 20.0)
lock = {}
print("Lock energy (highest minus lowest over phase), eV per cell")
print(" n  N   A=5        A=10       A=20 uC/cm2  powers      phase")
for n in range(3, 8):
    N = lock_power(n)
    phases = [mp.pi * i / (4 * N) for i in range(5)]
    for A_phys in amplitudes:
        A = mp.mpf(A_phys) / P_REF
        scan = [relax(n, 1, A, f, k_min=soft_stiffness(A))[0]
                for f in phases]
        lock[n, A_phys] = float(max(scan) - min(scan))
        best = float(phases[scan.index(min(scan))]) * 180 / np.pi
    low, mid, high = (lock[n, x] for x in amplitudes)
    print(f" {n} {N:2d}  {low:.3e}  {mid:.3e}  {high:.3e}  "
          f"{np.log2(mid/low):5.2f} {np.log2(high/mid):5.2f}  {best:4.1f} deg")

A = mp.mpf(20) / P_REF
for n, phi, name in ((3, mp.mpf(0), "0"), (4, mp.pi / 4, "45")):
    _, p = relax(n, 1, A, phi, k_min=soft_stiffness(A))
    values = ", ".join(f"{float(x)*P_REF:.2f}" for x in p)
    print(f"n={n}, phase {name} deg, layers: {values} uC/cm2")
    if n == 3:
        print(f"n=3 net polarization {float(mp.fsum(p))/3*P_REF:.3f} uC/cm2")

# --- neglected effects
# Stiffness S of the phase per cell: energy S (dphi/dj)^2 / 2.
ring, shift = 4000, 10
k = 2 * np.pi * (ring // 4 + shift) / ring
p_ring = 0.5 * np.cos(k * np.arange(ring))
J0, J2 = float(g) / 2, float(g) / 4     # cos q = 0 for the four-layer wave
E_shift = np.mean(J0 * p_ring**2 / 2 + J2 * p_ring * np.roll(p_ring, -2))
delta = 2 * np.pi * shift / ring
S4 = 0.5**2 * float(g) / 2
assert abs(E_shift / (S4 * delta**2 / 2) - 1) < 0.01
# Integral of 1/k^2 over a sphere of unit radius is 4 pi (grid estimate).
x = (np.arange(80) + 0.5) / 80
k2 = x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2
assert abs(8 * np.sum(np.where(k2 < 1, 1 / k2, 0)) / 80**3
           / (4 * np.pi) - 1) < 0.03
# Gaussian average of cos(N phi).
gauss = quad(lambda f: np.cos(4 * f) * np.exp(-f**2 / 0.4)
             / np.sqrt(0.4 * np.pi), -6, 6)[0]
assert abs(gauss - np.exp(-16 * 0.2 / 2)) < 1e-8

block = 10
print(f"kT {kT*1e3:.2f} meV; fluctuation cutoff block {block*edge:.1f} nm")
print("At A=20 uC/cm2: cells per kT; phase variance and lock reduction for a free phase (lock's own restoring force left out)")
for n in range(3, 8):
    S = 0.5**2 * float(g) * np.sin(2 * np.pi / n)**2 / 2
    variance = kT * (np.pi / block) / (2 * np.pi**2 * S)
    factor = np.exp(-lock_power(n)**2 * variance / 2)
    print(f" n={n}: {kT/lock[n, 20.0]:.2e} cells, {variance:.3f} rad2, "
          f"factor {factor:.1e}")

bias = 0.1            # MV/cm
e_bias = mp.mpf(bias * eV_per_MVcm)
gap = abs(relax(3, 1, A, 0, k_min=soft_stiffness(A), field=e_bias)[0]
          - relax(3, 1, A, mp.pi / 3, k_min=soft_stiffness(A),
                  field=e_bias)[0])
print(f"n=3, field {bias} MV/cm: third-power phase gap {float(gap):.3e} eV")
print(f"Ratio to zero-field lock: {float(gap)/lock[3, 20.0]:.2f}")
print("tests ok")
```

It prints:

```
Power of A in the phase energy, relaxed lattice, small A
 m/n = 1/3: power 6.0000, sign of V_N -1
 m/n = 1/4: power 4.0000, sign of V_N +1
 m/n = 1/5: power 10.0000, sign of V_N -1
 m/n = 2/5: power 10.0000, sign of V_N -1
 m/n = 1/6: power 6.0000, sign of V_N -1
 m/n = 1/7: power 13.9999, sign of V_N -1
 m/n = 2/7: power 13.9999, sign of V_N -1
 m/n = 1/8: power 8.0000, sign of V_N +1
 m/n = 3/8: power 8.0000, sign of V_N +1
Same with a uniform field (sign symmetry broken)
 m/n = 1/3: power 3.0000
 m/n = 1/4: power 4.0000
 m/n = 1/5: power 5.0000
 m/n = 1/6: power 5.9999
n=3: K0 = 0.0675 eV, direct part c/192 = 2.083e-04 eV
n=3: V6 lattice -6.2500e-04, formula -6.2500e-04 eV
n=4: V4 lattice 1.8750e-03, b/32 = 1.8750e-03 eV
Inputs: P_REF 40 uC/cm2, cell edge 0.41 nm, T 500 K
Inputs: b 0.06 eV, c 0.04 eV, g 0.03 eV
Layer spacing 0.290 nm, four layers 1.160 nm
Full up-up-down-down well: -28.33 meV per cell
Field at which uniform order wins: 0.87 MV/cm
Lock energy (highest minus lowest over phase), eV per cell
 n  N   A=5        A=10       A=20 uC/cm2  powers      phase
 3  6  4.867e-09  3.295e-07  2.491e-05   6.08  6.24   0.0 deg
 4  4  9.251e-07  1.526e-05  2.734e-04   4.04  4.16  45.0 deg
 5 10  7.520e-12  7.057e-09  5.502e-06   9.87  9.61   0.0 deg
 6  6  4.867e-09  3.295e-07  2.491e-05   6.08  6.24   0.0 deg
 7 14  4.872e-15  6.111e-11  7.286e-07  13.61 13.54   0.0 deg
n=3, phase 0 deg, layers: 18.89, -11.11, -11.11 uC/cm2
n=3 net polarization -1.110 uC/cm2
n=4, phase 45 deg, layers: 14.14, -14.14, -14.14, 14.14 uC/cm2
kT 43.09 meV; fluctuation cutoff block 4.1 nm
At A=20 uC/cm2: cells per kT; phase variance and lock reduction for a free phase (lock's own restoring force left out)
 n=3: 1.73e+03 cells, 0.244 rad2, factor 1.2e-02
 n=4: 1.58e+02 cells, 0.183 rad2, factor 2.3e-01
 n=5: 7.83e+03 cells, 0.202 rad2, factor 4.1e-05
 n=6: 1.73e+03 cells, 0.244 rad2, factor 1.2e-02
 n=7: 5.91e+04 cells, 0.299 rad2, factor 1.9e-13
n=3, field 0.1 MV/cm: third-power phase gap 9.556e-05 eV
Ratio to zero-field lock: 3.84
tests ok
```
